# Crossing of heavy-hole and light-hole subbands in an infinite well: test program

```python
"""Crossing of the first heavy-hole (HH1) and light-hole (LH1) subbands.

Result under test: for a well of width L with infinite walls and only the
diagonal part of the four-band Luttinger Hamiltonian, HH1 and LH1 cross at the
in-plane wavevector k_c = sqrt(2)*pi/L for any Luttinger parameters (g2 != 0),
at the hole energy 3*g1*eps, eps = hbar^2 pi^2 / (2 m0 L^2).

Symbols: g = (g1, g2, g3) Luttinger parameters; A = hbar^2/(2 m0) in meV nm^2;
lengths in nm, wavevectors in 1/nm, hole energies in meV, counted positive.
The program also restores the off-diagonal terms and sizes other neglected
effects: finite barrier, split-off band, strain offset and temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18

# Spin-3/2 matrices, basis order m = 3/2, 1/2, -1/2, -3/2
J_plus = np.diag([np.sqrt(3), 2.0, np.sqrt(3)], 1).astype(complex)
J_minus = J_plus.conj().T
J = [(J_plus + J_minus) / 2, (J_plus - J_minus) / 2j,
     np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)]
HH, LH = 0, 1
PAIRS = [(0, 1), (1, 2), (2, 0)]


def bulk_four_band(k, g):
    """Luttinger Hamiltonian for the j = 3/2 holes."""
    k = np.asarray(k, float)
    h = (g[0] + 2.5 * g[1]) * (k @ k) * np.eye(4, dtype=complex)
    for i in range(3):
        h -= 2 * g[1] * k[i]**2 * J[i] @ J[i]
    for i, j in PAIRS:
        h -= 4 * g[2] * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i]) / 2
    return A * h


def bulk_six_band(k, g, split_off):
    """p-orbital Hamiltonian with spin; split-off holes lie at split_off."""
    k = np.asarray(k, float)
    orbital = 6 * g[2] * np.outer(k, k)
    for i in range(3):
        orbital[i, i] = (g[0] - 2 * g[1]) * (k @ k) + 6 * g[1] * k[i]**2
    pauli = [np.array([[0, 1], [1, 0]], complex),
             np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]], complex)]
    l_dot_s = np.zeros((6, 6), complex)
    for i in range(3):
        a, b = (i + 1) % 3, (i + 2) % 3
        l_i = np.zeros((3, 3), complex)
        l_i[a, b], l_i[b, a] = -1j, 1j
        l_dot_s += np.kron(l_i, pauli[i] / 2)
    return (A * np.kron(orbital, np.eye(2))
            + split_off / 3 * (np.eye(6) - 2 * l_dot_s))


def split_in_kz(bulk, kx, ky):
    """Coefficients of kz^0, kz^1 and kz^2 of a quadratic bulk matrix."""
    h0 = bulk((kx, ky, 0.0))
    hp, hm = bulk((kx, ky, 1.0)), bulk((kx, ky, -1.0))
    return h0, (hp - hm) / 2, (hp + hm) / 2 - h0


def momentum_matrix(width, size):
    """Matrix of -i d/dz between the sine functions of the well."""
    n = np.arange(1, size + 1)
    row, col = np.meshgrid(n, n, indexing="ij")
    odd = (row + col) % 2 == 1
    denom = np.where(odd, row**2 - col**2, 1)
    return np.where(odd, -4j * row * col / (width * denom), 0)


def well_levels(bulk, kx, ky, width, size=20):
    """All hole levels of the coupled bands between infinite walls."""
    h0, h1, h2 = split_in_kz(bulk, kx, ky)
    n = np.arange(1, size + 1)
    kz_squared = np.diag((n * np.pi / width)**2)
    h = (np.kron(h0, np.eye(size))
         + np.kron(h1, momentum_matrix(width, size))
         + np.kron(h2, kz_squared))
    return np.linalg.eigvalsh(h)


def diagonal_level(band, n, k, angle, g, width, steps=400):
    """n-th level of one diagonal entry, by finite differences in z."""
    h0, h1, h2 = split_in_kz(lambda q: bulk_four_band(q, g),
                             k * np.cos(angle), k * np.sin(angle))
    assert abs(h1[band, band]) < 1e-9
    c = h2[band, band].real / (width / steps)**2
    level = eigh_tridiagonal(np.full(steps - 1, 2 * c),
                             np.full(steps - 2, -c), eigvals_only=True,
                             select="i", select_range=(n - 1, n - 1))[0]
    return level + h0[band, band].real


def find_crossing(g, width, n_hh=1, n_lh=1, angle=0.0, offset=0.0):
    """In-plane wavevector where the two finite-difference levels meet."""
    def gap(k):
        return (diagonal_level(LH, n_lh, k, angle, g, width) + offset
                - diagonal_level(HH, n_hh, k, angle, g, width))
    return brentq(gap, 1e-3, 6 * np.pi / width, xtol=1e-10)


def finite_well_ground(inverse_mass, width, barrier):
    """Ground level of a finite well, equal mass inside and outside."""
    s0 = np.sqrt(barrier * width**2 / (4 * A * inverse_mass))

    def match(s):
        return s * np.sin(s) - np.sqrt(max(s0**2 - s**2, 0)) * np.cos(s)
    s = brentq(match, 1e-9, min(np.pi / 2, s0), xtol=1e-14)
    return A * inverse_mass * (2 * s / width)**2


def finite_well_grid(inverse_mass, width, barrier):
    """The same ground level by finite differences in a box 4 widths long."""
    steps = 4000
    distance = np.abs(np.arange(1, steps) - steps // 2)
    edge = steps // 8
    potential = barrier * np.where(distance > edge, 1.0,
                                   np.where(distance == edge, 0.5, 0.0))
    c = A * inverse_mass / (4 * width / steps)**2
    return eigh_tridiagonal(2 * c + potential, np.full(steps - 2, -c),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


# ---- Example: rough typical values for a GaAs well in AlGaAs barriers ----
L = 10.0
g = (7.0, 2.0, 2.9)
barrier, split_off, strain_offset, temperature = 150.0, 340.0, 10.0, 300.0
eps = A * (np.pi / L)**2
k_c = np.sqrt(2) * np.pi / L
E_c = 3 * g[0] * eps
hh1, lh1, hh2 = [c * eps for c in (g[0] - 2 * g[1], g[0] + 2 * g[1],
                                   4 * (g[0] - 2 * g[1]))]
four = lambda q: bulk_four_band(q, g)
print(f"hbar^2/(2 m0) = {A:.3f} meV nm^2")
print(f"width = {L:.1f} nm; g1, g2, g3 = {g[0]}, {g[1]}, {g[2]}")
print(f"eps = {eps:.3f} meV")
print(f"edges at k=0: HH1 {hh1:.2f}, LH1 {lh1:.2f}, HH2 {hh2:.2f} meV")

# Universality: several parameter sets, widths and in-plane directions
print("crossing found numerically, k L/pi (sqrt 2 = %.5f):" % np.sqrt(2))
cases = [((7.0, 2.0, 2.9), 10.0, 0.0), ((4.3, 0.34, 1.4), 6.0, 0.4),
         ((13.4, 4.2, 5.7), 15.0, np.pi / 4), ((5.0, -1.0, 0.5), 8.0, 1.1)]
for params, width, angle in cases:
    k_found = find_crossing(params, width, angle=angle)
    assert abs(k_found * width / np.pi - np.sqrt(2)) < 1e-4
    e_found = diagonal_level(HH, 1, k_found, angle, params, width)
    e_formula = 3 * params[0] * A * (np.pi / width)**2
    assert abs(e_found / e_formula - 1) < 1e-4
    print(f"  g1={params[0]}, g2={params[1]}, L={width} nm:"
          f" {k_found * width / np.pi:.5f}")
# Order of the subbands on the two sides of the crossing
for factor, sign in ((0.8, 1), (1.2, -1)):
    difference = (diagonal_level(LH, 1, factor * k_c, 0, g, L)
                  - diagonal_level(HH, 1, factor * k_c, 0, g, L))
    assert sign * difference > 0
print(f"k_c = {k_c:.4f} 1/nm; crossing energy = {E_c:.2f} meV")
print(f"angle of (k_c, pi/L) from z = "
      f"{np.degrees(np.arctan(k_c * L / np.pi)):.2f} degrees")

# Unequal subband numbers: the crossing depends on g1/g2
for params in ((7.0, 2.0, 2.9), (13.4, 4.2, 5.7)):
    q_formula = np.sqrt(5 + 3 * params[0] / (2 * params[1]))
    q_found = find_crossing(params, L, n_hh=1, n_lh=2) * L / np.pi
    assert abs(q_found - q_formula) < 1e-3
    print(f"HH1-LH2 crossing, g1={params[0]}, g2={params[1]}:"
          f" k L/pi = {q_found:.3f}")
q2 = find_crossing(g, L, n_hh=2, n_lh=2) * L / np.pi
assert abs(q2 - 2 * np.sqrt(2)) < 1e-3
print(f"HH2-LH2 crossing: k L/pi = {q2:.4f}")

# Strain-like offset of LH above HH
k_strain = np.sqrt(k_c**2 + strain_offset / (2 * g[1] * A))
assert abs(find_crossing(g, L, offset=strain_offset) - k_strain) < 1e-4
print(f"with LH offset {strain_offset:.0f} meV: k = {k_strain:.4f} 1/nm"
      f" ({100 * (k_strain / k_c - 1):+.1f} %)")

# Finite barrier with the same band parameters as the well
hh_f = finite_well_ground(g[0] - 2 * g[1], L, barrier)
lh_f = finite_well_ground(g[0] + 2 * g[1], L, barrier)
assert abs(hh_f - finite_well_grid(g[0] - 2 * g[1], L, barrier)) < 0.02
assert abs(lh_f - finite_well_grid(g[0] + 2 * g[1], L, barrier)) < 0.02
k_finite = np.sqrt((lh_f - hh_f) / (2 * g[1] * A))
high = [finite_well_ground(c, L, 1e9) for c in (g[0] - 2 * g[1],
                                                g[0] + 2 * g[1])]
assert abs(np.sqrt((high[1] - high[0]) / (2 * g[1] * A)) / k_c - 1) < 1e-3
print(f"barrier {barrier:.0f} meV: HH1 {hh_f:.2f}, LH1 {lh_f:.2f} meV at k=0")
print(f"  diagonal crossing at {k_finite:.4f} 1/nm"
      f" ({100 * (k_finite / k_c - 1):+.1f} %)")

# Checks of the coupled-band machinery
integral = quad(lambda z: 2 / L * np.sin(2 * np.pi * z / L)
                * 3 * np.pi / L * np.cos(3 * np.pi * z / L), 0, L)[0]
assert abs(momentum_matrix(L, 4)[1, 2] - (-1j) * integral) < 1e-10
e111 = np.linalg.eigvalsh(four(np.ones(3) / np.sqrt(3))) / A
assert np.allclose(e111, [g[0] - 2 * g[2]] * 2 + [g[0] + 2 * g[2]] * 2)
centre = well_levels(four, 0, 0, L)
assert np.allclose(centre[[0, 2, 4]], [hh1, lh1, hh2])
print(f"LH1-HH1 separation at k=0: {centre[2] - centre[0]:.2f} meV")

# Off-diagonal terms restored, along [100] and [110]
six = lambda q: bulk_six_band(q, g, split_off)
six_far = lambda q: bulk_six_band(q, g, 1e8)
for name, angle, g_mix in (("[100]", 0.0, g[1]), ("[110]", np.pi / 4, g[2])):
    ux, uy = np.cos(angle), np.sin(angle)
    only_first = well_levels(four, k_c * ux, k_c * uy, L, size=1)
    gap_first = only_first[2] - only_first[0]
    assert abs(gap_first - 4 * np.sqrt(3) * g_mix * eps) < 1e-6
    full = well_levels(four, k_c * ux, k_c * uy, L)
    larger = well_levels(four, k_c * ux, k_c * uy, L, size=30)
    assert np.max(np.abs(full[:4] - larger[:4])) < 0.05
    limit = well_levels(six_far, k_c * ux, k_c * uy, L)
    assert np.max(np.abs(full[:4] - limit[:4])) < 1e-3
    with_so = well_levels(six, k_c * ux, k_c * uy, L)
    k_scan = np.linspace(0, 1.5 * k_c, 76)
    gaps = []
    for k in k_scan:
        e = well_levels(four, k * ux, k * uy, L)
        assert abs(e[1] - e[0]) < 1e-6 and abs(e[3] - e[2]) < 1e-6
        gaps.append(e[2] - e[0])
    best = int(np.argmin(gaps))
    assert gaps[best] > 1.0
    print(f"coupled bands along {name}:")
    print(f"  gap at k_c, n=1 states only: {gap_first:.2f} meV")
    print(f"  two lowest levels at k_c, four-band: {full[0]:.1f},"
          f" {full[2]:.1f} meV")
    print(f"  two lowest levels at k_c, six-band: {with_so[0]:.1f},"
          f" {with_so[2]:.1f} meV")
    print(f"  smallest gap on k grid up to 1.5 k_c: {gaps[best]:.1f} meV"
          f" at k = {k_scan[best]:.2f} 1/nm")
print(f"split-off splitting used in six-band: {split_off:.0f} meV")

# Thermal weight of the crossing in the diagonal model
kT = const.k * temperature / const.e * 1e3
print(f"kT at {temperature:.0f} K = {kT:.2f} meV;"
      f" crossing lies {E_c - hh1:.2f} meV above HH1 edge")
print(f"Boltzmann factor at the crossing = {np.exp(-(E_c - hh1) / kT):.3f}")
print("done: every assertion held")
```

It prints:

```
hbar^2/(2 m0) = 38.100 meV nm^2
width = 10.0 nm; g1, g2, g3 = 7.0, 2.0, 2.9
eps = 3.760 meV
edges at k=0: HH1 11.28, LH1 41.36, HH2 45.12 meV
crossing found numerically, k L/pi (sqrt 2 = 1.41421):
  g1=7.0, g2=2.0, L=10.0 nm: 1.41421
  g1=4.3, g2=0.34, L=6.0 nm: 1.41421
  g1=13.4, g2=4.2, L=15.0 nm: 1.41421
  g1=5.0, g2=-1.0, L=8.0 nm: 1.41421
k_c = 0.4443 1/nm; crossing energy = 78.97 meV
angle of (k_c, pi/L) from z = 54.74 degrees
HH1-LH2 crossing, g1=7.0, g2=2.0: k L/pi = 3.202
HH1-LH2 crossing, g1=13.4, g2=4.2: k L/pi = 3.128
HH2-LH2 crossing: k L/pi = 2.8284
with LH offset 10 meV: k = 0.5128 1/nm (+15.4 %)
barrier 150 meV: HH1 8.15, LH1 22.92 meV at k=0
  diagonal crossing at 0.3112 1/nm (-29.9 %)
LH1-HH1 separation at k=0: 30.08 meV
coupled bands along [100]:
  gap at k_c, n=1 states only: 52.10 meV
  two lowest levels at k_c, four-band: 30.9, 52.9 meV
  two lowest levels at k_c, six-band: 29.3, 49.9 meV
  smallest gap on k grid up to 1.5 k_c: 10.6 meV at k = 0.24 1/nm
coupled bands along [110]:
  gap at k_c, n=1 states only: 75.55 meV
  two lowest levels at k_c, four-band: 23.0, 50.1 meV
  two lowest levels at k_c, six-band: 21.9, 47.9 meV
  smallest gap on k grid up to 1.5 k_c: 13.8 meV at k = 0.21 1/nm
split-off splitting used in six-band: 340 meV
kT at 300 K = 25.85 meV; crossing lies 67.69 meV above HH1 edge
Boltzmann factor at the crossing = 0.073
done: every assertion held
```
